# Excess optical phonons per electron in a heated GaN channel: verification in Python

```python
# Result under test: in a steady state the mean excess number of optical
# phonons per electron is N = P * tau / E_ph, where
#   P    = net power given by one electron to optical phonons,
#   tau  = lifetime of the excess phonon population,
#   E_ph = optical phonon energy.
# The excess is counted from the thermal population at lattice temperature.
# Material values for GaN are rough typical ones. Internal units are SI,
# except in the master equation, where rates are per picosecond.
import numpy as np
from scipy.constants import e, hbar, k as k_B, m_e, epsilon_0
from scipy.integrate import quad

# ---------- inputs ----------
power = 10e-9                 # W per electron
lifetime = 1e-12              # s
phonon_energy = 0.092 * e     # J
daughter_energies = (0.069 * e, 0.023 * e)  # rough decay products, J
T_room, T_hot = 300.0, 450.0  # K
sheet_density = 1e17          # m^-2
thickness = 5e-9              # m
drift_velocity = 1e5          # m/s
heated_length = 3e-6          # m
mass = 0.2 * m_e
electron_energy = 0.20 * e    # a hot electron able to emit, J
deformation = 8.3 * e         # J
piezo_constant = 0.5          # C/m^2
permittivity = 8.9 * epsilon_0
mass_density = 6150.0         # kg/m^3
sound_speed = 8e3             # m/s
phonon_group_velocity = 1e3   # m/s
breakdown_field = 3e8         # V/m


def planck(energy, temperature):
    return 1.0 / np.expm1(energy / (k_B * temperature))


# ---------- the estimate ----------
net_rate = power / phonon_energy
excess = net_rate * lifetime
assert 0.65 < excess < 0.75

# ---------- decay of one phonon into two: only the excess decays ----------
for temperature in (T_room, T_hot):
    n1, n2 = (planck(E, temperature) for E in daughter_energies)
    n_eq = planck(phonon_energy, temperature)
    for n in (0.0, 0.3, 5.0):
        loss_minus_gain = n * (1 + n1) * (1 + n2) - (n + 1) * n1 * n2
        assert np.isclose(loss_minus_gain, (1 + n1 + n2) * (n - n_eq),
                          rtol=1e-10, atol=1e-13)

# ---------- joint electron-phonon master equation ----------
# Electron ladder level j (spacing E_ph), phonon number n in one mode.
# The field lifts the electron; emission and absorption exchange quanta;
# the phonon decays into, and is refilled from, two thermal phonons.
top_level, top_number = 14, 40
coupling = 8.0                # spontaneous emission rate, 1/ps (chosen)
n1, n2 = (planck(E, T_room) for E in daughter_energies)
decay_constant = 1.0 / (lifetime * 1e12 * (1 + n1 + n2))


def stationary_state(drive):
    width = top_number + 1
    size = (top_level + 1) * width
    generator = np.zeros((size, size))

    def add(j_from, n_from, j_to, n_to, rate):
        source, target = j_from * width + n_from, j_to * width + n_to
        generator[target, source] += rate
        generator[source, source] -= rate

    for j in range(top_level + 1):
        for n in range(width):
            if j < top_level:
                add(j, n, j + 1, n, drive)
                if n > 0:
                    add(j, n, j + 1, n - 1, coupling * n)
            if j > 0 and n < top_number:
                add(j, n, j - 1, n + 1, coupling * (n + 1))
            if n > 0:
                add(j, n, j, n - 1, decay_constant * n * (1 + n1) * (1 + n2))
            if n < top_number:
                add(j, n, j, n + 1, decay_constant * (n + 1) * n1 * n2)
    generator[-1, :] = 1.0    # replace one redundant row by normalization
    right_side = np.zeros(size)
    right_side[-1] = 1.0
    return np.linalg.solve(generator, right_side).reshape(-1, width)


numbers = np.arange(top_number + 1)
n_thermal = planck(phonon_energy, T_room)

# Without drive: Planck phonons and Boltzmann electrons must result.
p_rest = stationary_state(0.0)
assert abs((p_rest * numbers).sum() - n_thermal) < 1e-9
level_ratio = p_rest[1].sum() / p_rest[0].sum()
assert np.isclose(level_ratio, np.exp(-phonon_energy / (k_B * T_room)),
                  rtol=1e-8)

# With drive: excess from the distribution against P*tau/E_ph.
model = {}
for factor in (1.0, 3.0):
    drive = factor * net_rate * 1e-12
    p = stationary_state(drive)
    model_excess = (p * numbers).sum() - n_thermal
    model_power = drive * 1e12 * p[:-1].sum() * phonon_energy
    gross = coupling * (p[1:, :-1] * (numbers[:-1] + 1)).sum()
    assert np.isclose(model_excess, model_power * lifetime / phonon_energy,
                      rtol=1e-7)
    model[factor] = (model_excess, model_power, gross)
model_excess, model_power, gross_rate = model[1.0]
assert gross_rate > 2 * net_rate * 1e-12   # gross counting would mislead

# ---------- excess occupation per reachable mode ----------
k_before = np.sqrt(2 * mass * electron_energy) / hbar
k_after = np.sqrt(2 * mass * (electron_energy - phonon_energy)) / hbar
q_min, q_max = k_before - k_after, k_before + k_after
mode_density = (q_max**3 - q_min**3) / (6 * np.pi**2)
# Count discrete modes in a periodic box; a mode is reachable if some angle
# between electron and phonon wave vectors conserves energy.
box = 120e-9
step = 2 * np.pi / box
reach = int(1.2 * q_max / step)
axis = (np.arange(-reach, reach + 1) * step)**2
q = np.sqrt(axis[:, None, None] + axis[None, :, None] + axis[None, None, :])
q = q[q > 0]
cos_needed = (phonon_energy + hbar**2 * q**2 / (2 * mass)) \
    * mass / (hbar**2 * k_before * q)
counted_density = np.count_nonzero(cos_needed <= 1) / box**3
assert abs(counted_density / mode_density - 1) < 0.02  # finite box
volume_density = sheet_density / thickness
excess_per_mode = excess * volume_density / mode_density

# ---------- neglected acoustic loss (spontaneous emission) ----------
piezo_force = e * piezo_constant / permittivity
acoustic_power = mass * k_before * (
    deformation**2 * k_before**2 + piezo_force**2 / 2) \
    / (np.pi * mass_density * hbar)


def acoustic_quadrature(speed):
    # Golden rule, integrated over the angle between electron and phonon.
    shift = mass * speed / hbar

    def integrand(mu):
        q_mu = 2 * (k_before * mu - shift)
        coupling_squared = deformation**2 * q_mu**2 + piezo_force**2
        delta_weight = 2 * mass / (hbar**2 * q_mu) if q_mu > 0 else 0.0
        golden = 2 * np.pi / hbar * hbar**2 / (2 * mass_density)
        return (golden * coupling_squared * q_mu**2 * delta_weight
                * 2 * np.pi / (2 * np.pi)**3) * 1e10
    return quad(integrand, shift / k_before, 1.0, epsabs=0)[0] * 1e-10


assert np.isclose(acoustic_quadrature(0.0), acoustic_power, rtol=1e-7)
inelastic_power = acoustic_quadrature(sound_speed)
assert abs(inelastic_power / acoustic_power - 1) < 0.08  # sound energy kept

# ---------- other sizes for the example ----------
field = power / (e * drift_velocity)
area_power = sheet_density * power
width_power = area_power * heated_length
fermi_energy = np.pi * hbar**2 * sheet_density / mass
thermal_sum = [1 + sum(planck(E, T) for E in daughter_energies)
               for T in (T_room, T_hot)]
hot_lifetime = lifetime * thermal_sum[0] / thermal_sum[1]
hot_excess = power * hot_lifetime / phonon_energy

# ---------- output ----------
print(f"Power per electron: {power*1e9:.1f} nW")
print(f"Same power: {power/e*1e-9:.1f} meV/ps")
print(f"Phonon energy: {phonon_energy/e*1e3:.1f} meV")
print(f"Phonon energy: {phonon_energy:.4e} J")
print(f"Phonon lifetime: {lifetime*1e12:.2f} ps")
print(f"Net emission rate: {net_rate*1e-12:.4f} per ps")
print(f"Excess phonons per electron: {excess:.4f}")
for tau_ps in (0.3, 3.0):
    value = power * tau_ps * 1e-12 / phonon_energy
    print(f"Excess for lifetime {tau_ps:.1f} ps: {value:.2f}")
print(f"Model coupling rate: {coupling:.1f} per ps")
print(f"Model power: {model_power*1e9:.4f} nW")
print(f"Model excess phonons: {model_excess:.4f}")
print(f"Model gross emission rate: {gross_rate:.3f} per ps")
print(f"Model gross/net emission: {gross_rate*1e12*phonon_energy/model_power:.2f}")
print(f"Model excess at triple drive: {model[3.0][0]:.4f}")
print(f"Model power at triple drive: {model[3.0][1]*1e9:.3f} nW")
print(f"Sheet density: {sheet_density*1e-4:.1e} cm^-2")
print(f"Channel thickness: {thickness*1e9:.1f} nm")
print(f"Drift velocity: {drift_velocity*100:.1e} cm/s")
print(f"Electron mass: {mass/m_e:.2f} m_e")
print(f"Field: {field*1e-5:.2f} kV/cm")
print(f"Rough breakdown field: {breakdown_field*1e-8:.1f} MV/cm")
print(f"Field/breakdown field: {field/breakdown_field:.4f}")
print(f"Heat per area: {area_power*1e-4:.2e} W/cm^2")
print(f"Heated length: {heated_length*1e6:.1f} um")
print(f"Heat per gate width: {width_power*1e-3:.2f} W/mm")
print(f"Fermi energy (one subband): {fermi_energy/e*1e3:.1f} meV")
print(f"Thermal energy at 300 K: {k_B*T_room/e*1e3:.2f} meV")
print(f"Thermal occupation at 300 K: {n_thermal:.4f}")
print(f"Thermal occupation at 450 K: {planck(phonon_energy, T_hot):.4f}")
print(f"Hot-electron energy: {electron_energy/e*1e3:.0f} meV")
print(f"Smallest phonon wave number: {q_min*1e-9:.3f} nm^-1")
print(f"Largest phonon wave number: {q_max*1e-9:.3f} nm^-1")
print(f"Electron density: {volume_density*1e-6:.2e} cm^-3")
print(f"Reachable mode density: {mode_density*1e-6:.2e} cm^-3")
print(f"Counted mode density: {counted_density*1e-6:.2e} cm^-3")
print(f"Mean excess per mode: {excess_per_mode:.3f}")
print(f"Deformation potential: {deformation/e:.1f} eV")
print(f"Piezoelectric constant: {piezo_constant:.2f} C/m^2")
print(f"Relative permittivity: {permittivity/epsilon_0:.1f}")
print(f"Mass density: {mass_density*1e-3:.2f} g/cm^3")
print(f"Sound speed: {sound_speed*1e-3:.1f} km/s")
print(f"Acoustic loss, elastic: {acoustic_power*1e9:.3f} nW")
print(f"Acoustic loss, inelastic: {inelastic_power*1e9:.3f} nW")
print(f"Acoustic share of power: {100*acoustic_power/power:.1f} %")
print(f"Daughter phonon 1: {daughter_energies[0]/e*1e3:.0f} meV")
print(f"Daughter phonon 2: {daughter_energies[1]/e*1e3:.0f} meV")
print(f"Decay factor 1+n1+n2 at 300 K: {thermal_sum[0]:.3f}")
print(f"Decay factor 1+n1+n2 at 450 K: {thermal_sum[1]:.3f}")
print(f"Lifetime at 450 K: {hot_lifetime*1e12:.3f} ps")
print(f"Excess phonons at 450 K: {hot_excess:.3f}")
print(f"Phonon group velocity: {phonon_group_velocity*1e-3:.1f} km/s")
print(f"Phonon travel in a lifetime: {phonon_group_velocity*lifetime*1e9:.1f} nm")
print("OK")
```

Output:

```
Power per electron: 10.0 nW
Same power: 62.4 meV/ps
Phonon energy: 92.0 meV
Phonon energy: 1.4740e-20 J
Phonon lifetime: 1.00 ps
Net emission rate: 0.6784 per ps
Excess phonons per electron: 0.6784
Excess for lifetime 0.3 ps: 0.20
Excess for lifetime 3.0 ps: 2.04
Model coupling rate: 8.0 per ps
Model power: 10.0000 nW
Model excess phonons: 0.6784
Model gross emission rate: 6.340 per ps
Model gross/net emission: 9.35
Model excess at triple drive: 2.0315
Model power at triple drive: 29.944 nW
Sheet density: 1.0e+13 cm^-2
Channel thickness: 5.0 nm
Drift velocity: 1.0e+07 cm/s
Electron mass: 0.20 m_e
Field: 6.24 kV/cm
Rough breakdown field: 3.0 MV/cm
Field/breakdown field: 0.0021
Heat per area: 1.00e+05 W/cm^2
Heated length: 3.0 um
Heat per gate width: 3.00 W/mm
Fermi energy (one subband): 119.7 meV
Thermal energy at 300 K: 25.85 meV
Thermal occupation at 300 K: 0.0293
Thermal occupation at 450 K: 0.1028
Hot-electron energy: 200 meV
Smallest phonon wave number: 0.272 nm^-1
Largest phonon wave number: 1.778 nm^-1
Electron density: 2.00e+19 cm^-3
Reachable mode density: 9.45e+19 cm^-3
Counted mode density: 9.42e+19 cm^-3
Mean excess per mode: 0.144
Deformation potential: 8.3 eV
Piezoelectric constant: 0.50 C/m^2
Relative permittivity: 8.9
Mass density: 6.15 g/cm^3
Sound speed: 8.0 km/s
Acoustic loss, elastic: 0.217 nW
Acoustic loss, inelastic: 0.207 nW
Acoustic share of power: 2.2 %
Daughter phonon 1: 69 meV
Daughter phonon 2: 23 meV
Decay factor 1+n1+n2 at 300 K: 1.772
Decay factor 1+n1+n2 at 450 K: 2.438
Lifetime at 450 K: 0.727 ps
Excess phonons at 450 K: 0.493
Phonon group velocity: 1.0 km/s
Phonon travel in a lifetime: 1.0 nm
OK
```
